**Hysteresis in a capacitance-voltage sweep: traps against polarisation**

The program follows periodic voltage sweeps of a film on a semiconductor and finds the window `W`, the flat-band voltage on the up-sweep minus that on the down-sweep. Here `Q` is trapped charge per area, `P` polarisation, `x` the trap depth from the gate, `t` the film thickness, `eps` its permittivity and `tau` the trap time constant. It asserts that semiconductor-fed traps give `W < 0`, while gate-fed traps and polarisation reversal give `W > 0`, at all eleven rates for the chosen parameters. Flat-band shifts are compared with a finite-difference Poisson solution, and the trap windows with separate slow-sweep and fast-sweep laws. The weakly polarised film must show a rate-independent plateau, and the up-sweep flat-band voltage of the strongly polarised film must lie between two derived bounds, with an allowance of one voltage step. The output shows a trap window that peaks at an intermediate rate, a plateau of 0.452 V for weak polarisation, and a slow rise for strong polarisation. Both polarisation results assume that minority carriers follow the ramp at every rate; in deep depletion the weakly polarised film does not switch and its window vanishes. A film with both mechanisms changes its loop direction with rate, and dilute traps with widely spread time constants give a nearly rate-independent window, so neither direction nor rate dependence alone proves ferroelectricity.

## Verification by program

```python
# RESULT UNDER TEST: hysteresis of a capacitance-voltage sweep is not proof of
# ferroelectricity.  W = V_fb(up-sweep) - V_fb(down-sweep) is
#   negative for traps fed by the semiconductor, positive for traps fed by the
#   gate, positive for polarisation reversal;
#   |W| ~ rate (slow) and ~ 1/rate (fast) for traps with one time constant;
#   W is a plateau 2*Ps*t/eps (weak Ps) or rises slowly with rate (strong Ps).
# Symbols: x = distance of trap sheet from gate, t = film thickness,
#   eps = film permittivity, Q = trap charge per area, P = polarisation (positive
#   towards semiconductor), psi = surface potential, D = trap density per energy.
# Minority carriers are assumed to follow the ramp at every rate.
# SI units inside the program.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expn

q = const.e
temperature = 300.0
v_th = const.k * temperature / q
doping, n_i = 1e23, 1e16
eps_s = 12 * const.epsilon_0
eps = 25 * const.epsilon_0
t = 10e-9
c_i = eps / t
v_max = 3.0
tau = 1.0
tau_0, e_act = 1e-9, 1.5e9
depth = 2e-9
d_trap, d_dilute = 1e17, 1e15
p_weak, p_strong, p_mixed = 0.005, 0.05, 0.002

# Semiconductor tables for p-type; n-type follows by reversing all signs.
psi_tab = np.linspace(-0.5, 1.4, 19001)
u = psi_tab / v_th
q_unit = np.sqrt(2 * eps_s * q * v_th * doping)
majority = np.abs(np.expm1(-u) + u)
minority = (n_i / doping) ** 2 * np.abs(np.expm1(u) - u)
minus_qs_tab = np.sign(psi_tab) * q_unit * np.sqrt(majority + minority)
eff_tab = psi_tab + minus_qs_tab / c_i
c_major = np.gradient(np.sign(psi_tab) * q_unit * np.sqrt(majority), psi_tab)
c_probe_tab = 1 / (1 / c_i + 1 / c_major)


def surface(bias, Q, P, x, kind):
    """Effective bias and surface potential; kind = +1 p-type, -1 n-type."""
    eff = bias + Q * x / eps + P * t / eps
    return eff, kind * np.interp(kind * eff, eff_tab, psi_tab)


def trap_target(eff, psi, Q, P, x, gate_fed, D):
    """Equilibrium trap charge for the chosen electron reservoir."""
    disp = c_i * (eff - psi)
    from_semi = psi + (disp - P) * (t - x) / eps
    from_gate = -(disp - Q - P) * x / eps
    return -q * D * np.where(gate_fed, from_gate, from_semi)


# These cases are swept together as one array.
rates = np.logspace(-2, 3, 11)
cases = {  # x, fed by gate, D, Ps
    "semi": (t - depth, False, d_trap, 0.0),
    "gate": (depth, True, d_trap, 0.0),
    "weak": (t - depth, False, 0.0, p_weak),
    "mixed": (t - depth, False, d_trap, p_mixed),
    "dilute": (t - depth, False, d_dilute, 0.0),
}
rows, where = [], {}
for name, par in cases.items():
    where[name] = slice(len(rows), len(rows) + len(rates))
    rows += [par + (r, 1.0) for r in rates]
mid = 4  # index of 1 V/s
n_index = {}
for name in ("semi", "gate", "weak"):
    n_index[name] = len(rows)
    rows.append(cases[name] + (rates[mid], -1.0))
cols = [np.array(c) for c in zip(*rows)]
X, GATE, DEN, PS, RATE, KIND = cols

n_step = 2400
ramp = np.linspace(-v_max, v_max, n_step + 1)
path = np.concatenate([ramp, ramp[::-1][1:]])
dt = (ramp[1] - ramp[0]) / RATE
keep = np.exp(-dt / tau)
lag = (1 - keep) * tau / dt


def cycle(Q, P):
    """One triangular period; returns final state and histories."""
    hist = np.empty((3, len(path), len(Q)))
    for n, bias in enumerate(path):
        eff, psi = surface(bias, Q, P, X, KIND)
        hist[0, n], hist[1, n], hist[2, n] = eff, psi, Q
        if n == len(path) - 1:
            break
        field = (bias - psi) / t
        speed = np.exp(-e_act / np.maximum(np.abs(field), 1e5)) / tau_0
        goal = PS * np.sign(field)
        P_new = goal + (P - goal) * np.exp(-dt * speed)
        eq0 = trap_target(eff, psi, Q, P, X, GATE, DEN)
        guess = eq0 + (Q - eq0) * keep
        eff1, psi1 = surface(path[n + 1], guess, P_new, X, KIND)
        eq1 = trap_target(eff1, psi1, guess, P_new, X, GATE, DEN)
        Q = eq1 - (eq1 - eq0) * lag + (Q - eq0) * keep
        P = P_new
    return Q, P, hist


# Periodic state: secant iteration on the trap charge at the start of the cycle.
start, pol = np.zeros(len(X)), -PS.copy()
end, pol, hist = cycle(start, pol)
old_start, old_end, start = start, end, end.copy()
for _ in range(6):
    pol_start = pol.copy()
    end, pol, hist = cycle(start, pol)
    last_start = start
    diff = start - old_start
    usable = np.abs(diff) > 1e-12
    slope = np.where(usable, (end - old_end) / np.where(usable, diff, 1), 0)
    slope = np.clip(slope, -0.5, 0.9999)
    old_start, old_end = start, end
    start = start + (end - start) / (1 - slope)
swing = np.ptp(hist[2], axis=0)
assert np.all(np.abs(end - last_start) <= 2e-3 * swing + 1e-15)
assert np.all(np.abs(pol - pol_start) <= 1e-6 * PS + 1e-15)


def crossing(eff, bias):
    """Bias at which the effective bias, hence psi, passes zero."""
    i = int(np.argmax(eff > 0))
    return bias[i - 1] - eff[i - 1] * (bias[i] - bias[i - 1]) / (eff[i] - eff[i - 1])


up = hist[:, : n_step + 1]
down = hist[:, n_step:][:, ::-1]
v_up = np.array([crossing(up[0, :, j], ramp) for j in range(len(X))])
v_down = np.array([crossing(down[0, :, j], ramp) for j in range(len(X))])
width = v_up - v_down
W = {name: width[s] for name, s in where.items()}


def sweep_strong(steps):
    """Strongly polarised film without traps, swept in fine voltage steps."""
    fine = np.linspace(-v_max, v_max, steps + 1)
    whole = np.concatenate([fine, fine[::-1][1:]])
    step_time = (fine[1] - fine[0]) / rates / tau_0
    P = np.full(len(rates), -p_strong)
    record = np.empty((len(whole), len(rates)))
    for n, bias in enumerate(whole):
        eff = bias + P / c_i
        record[n] = eff
        field = (bias - np.interp(eff, eff_tab, psi_tab)) / t
        speed = np.exp(-e_act / np.maximum(np.abs(field), 1e5))
        goal = p_strong * np.sign(field)
        P = goal + (P - goal) * np.exp(-step_time * speed)
    assert np.max(np.abs(P + p_strong)) < 1e-6 * p_strong   # loop is closed
    first, second = record[: steps + 1], record[steps:][::-1]
    rise = np.array([crossing(first[:, j], fine) for j in range(len(rates))])
    fall = np.array([crossing(second[:, j], fine) for j in range(len(rates))])
    return rise, fall


fine_steps = 30000
half_up, half_down = sweep_strong(fine_steps // 2)
v_up_strong, v_down_strong = sweep_strong(fine_steps)
W["strong"] = v_up_strong - v_down_strong
step_error = np.max(np.abs(W["strong"] - (half_up - half_down)))
assert step_error < 0.01

# Flat-band shift from a finite-difference solution of Poisson's equation.
nodes = 801
grid = np.linspace(0, t, nodes)
h = grid[1] - grid[0]


def poisson_gate_bias(sheet, x0, P):
    sigma = 0.2e-9
    rho = sheet * np.exp(-0.5 * ((grid - x0) / sigma) ** 2)
    rho /= sigma * np.sqrt(2 * np.pi)
    A = 2 * np.eye(nodes) - np.eye(nodes, k=1) - np.eye(nodes, k=-1)
    b = rho * h * h / eps
    A[0] = 0
    A[0, -1], A[0, -2] = 1, -1      # zero displacement at the semiconductor
    b[0] = P * h / eps
    A[-1] = 0
    A[-1, -1], b[-1] = 1, 0         # zero potential at the semiconductor
    return np.linalg.solve(A, b)[0]


x_semi = t - depth
shift_q = poisson_gate_bias(-0.005, x_semi, 0.0)
shift_p = poisson_gate_bias(0.0, x_semi, p_weak)
assert abs(shift_q - 0.005 * x_semi / eps) < 1e-4
assert abs(shift_p + p_weak * t / eps) < 1e-4

# Slow-sweep laws of the two trap positions.
c_fb = np.sqrt(eps_s * q * doping / v_th)
b_s = q * d_trap * x_semi / eps
a_s = 1 + c_fb * depth / eps
slope_phi = a_s / (1 + c_fb / c_i + b_s * a_s)
slow_semi = -2 * tau * rates[0] * b_s * slope_phi
b_g = q * d_trap * depth / eps
slope_psi = 1 / (1 + c_fb / c_i - b_g / (1 + b_g) * c_fb * depth / eps)
slow_gate = 2 * tau * rates[0] * b_g * c_fb * slope_psi * depth / eps / (1 + b_g) ** 2
assert abs(W["semi"][0] / slow_semi - 1) < 0.05
assert abs(W["gate"][0] / slow_gate - 1) < 0.05


def fast_law(name):
    """Fast-sweep window from quadrature with the trap charge frozen."""
    x, gate_fed, D, _ = cases[name]

    def target(v, Q):
        eff, psi = surface(v, Q, 0.0, x, 1.0)
        return trap_target(eff, psi, Q, 0.0, x, gate_fed, D)

    mean = brentq(lambda Q: trapezoid(target(ramp, Q), ramp) / (2 * v_max) - Q,
                  -0.05, 0.05, xtol=1e-14)
    v = np.linspace(-mean * x / eps, v_max, 4001)
    area = trapezoid(target(v, mean) - mean, v)
    return 2 * x / (eps * rates[-1] * tau) * area


fast_semi, fast_gate = fast_law("semi"), fast_law("gate")
assert abs(W["semi"][-1] / fast_semi - 1) < 0.03
assert abs(W["gate"][-1] / fast_gate - 1) < 0.03

# Signs, interior maximum, plateau, slow growth, reversal with rate.
assert np.all(W["semi"] < 0) and np.all(W["gate"] > 0)
peak = {k: int(np.argmax(np.abs(W[k]))) for k in ("semi", "gate")}
assert all(0 < i < len(rates) - 1 for i in peak.values())
plateau = 2 * p_weak * t / eps
assert np.max(np.abs(W["weak"] - plateau)) < 1e-3
exponent = np.diff(np.log(W["strong"])) / np.diff(np.log(rates))
assert np.all(exponent > 0) and np.all(exponent < 0.15)
assert np.all(W["strong"] < 2 * p_strong * t / eps)
assert W["mixed"][0] > 0 and W["mixed"][-1] > 0 and W["mixed"].min() < 0

# Bounds on the up-sweep flat-band bias of the strongly polarised film.  While the
# film field is positive, the accumulation charge cannot exceed Ps, which limits
# the accumulation potential that adds to the film voltage.
psi_m = v_th * brentq(lambda z: np.exp(z) - z - 1 - (p_strong / q_unit) ** 2, 1, 30)


def strong_bound(rate, added):
    """Flat-band bias if the film voltage were V + added throughout the ramp."""
    def balance(V):
        E = (V + added) / t
        done = E * expn(2, e_act / E) * t / (rate * tau_0)
        return p_strong * (1 - 2 * np.exp(-done)) + eps * V / t
    return brentq(balance, 0.1 - added, 2.2)


lower = np.array([strong_bound(r, psi_m) for r in rates])
upper = np.array([strong_bound(r, 0.0) for r in rates])
fine_dv = 2 * v_max / fine_steps    # discretisation allowance: one voltage step
assert np.all(v_up_strong > lower - fine_dv)
assert np.all(v_up_strong < upper + fine_dv)


def loop_area(j):
    """Integral of C dV round the loop; positive means clockwise."""
    c_up = np.interp(KIND[j] * up[1, :, j], psi_tab, c_probe_tab)
    c_down = np.interp(KIND[j] * down[1, :, j], psi_tab, c_probe_tab)
    return trapezoid(c_up - c_down, ramp)


sense = {}
for name in ("semi", "gate", "weak"):
    jp, jn = where[name].start + mid, n_index[name]
    area_p, area_n = loop_area(jp), loop_area(jn)
    assert area_p * width[jp] > 0 and area_n * width[jn] < 0
    assert width[jp] * width[jn] > 0
    sense[name] = ["clockwise" if a > 0 else "counter-clockwise"
                   for a in (area_p, area_n)]

# Dilute traps with time constants spread evenly in log(tau), first order in D.
# Interpolation between the grid rates cuts off the peak of the single-tau window,
# which makes the result about 5% too small in magnitude.
log_r = np.log(np.concatenate([[rates[0] * 1e-6], rates, [rates[-1] * 1e6]]))
mag = np.abs(W["dilute"])
log_w = np.log(np.concatenate([[mag[0] * 1e-6], mag, [mag[-1] * 1e-6]]))
log_tau = np.linspace(np.log(1e-5), np.log(1e5), 2001)
spread_rates = np.array([0.1, 1.0, 10.0])
spread = np.array([-np.mean(np.exp(np.interp(np.log(r) + log_tau, log_r, log_w)))
                   for r in spread_rates])
assert np.ptp(spread) / abs(spread[1]) < 0.03
single_ratio = mag[2:7].max() / mag[2:7].min()
assert single_ratio > 1.5

print(f"Temperature: {temperature:.0f} K; acceptor density: {doping*1e-6:.1e} cm^-3")
print(f"Intrinsic density: {n_i*1e-6:.1e} cm^-3")
print(f"Relative permittivity, semiconductor: {eps_s/const.epsilon_0:.0f}")
print(f"Relative permittivity, film: {eps/const.epsilon_0:.0f}")
print(f"Film thickness: {t*1e9:.1f} nm; sweep limits: +/-{v_max:.1f} V")
print(f"Trap distance from its reservoir: {depth*1e9:.1f} nm")
print(f"Trap density: {d_trap*1e-4:.1e} cm^-2 eV^-1; time constant: {tau:.1f} s")
print(f"Ps weak, strong, mixed: {p_weak*100:.2f}, {p_strong*100:.2f}, "
      f"{p_mixed*100:.2f} uC/cm^2")
print(f"Switching law: tau_0 = {tau_0*1e9:.1f} ns, E_a = {e_act*1e-8:.1f} MV/cm")
print(f"Film capacitance: {c_i*100:.3f} uF/cm^2")
print(f"Flat-band semiconductor capacitance: {c_fb*100:.3f} uF/cm^2")
print(f"Poisson shift, sheet of -0.50 uC/cm^2 at {x_semi*1e9:.1f} nm: {shift_q:+.4f} V")
print(f"Poisson shift, P = +{p_weak*100:.2f} uC/cm^2: {shift_p:+.4f} V")
print("Window W in V against ramp rate:")
print("rate (V/s)  semi-trap  gate-trap  weak-P  strong-P  mixed")
for i in range(0, len(rates), 2):
    print(f"{rates[i]:9.2f}  {W['semi'][i]:+.5f}  {W['gate'][i]:+.6f}  "
          f"{W['weak'][i]:+.4f}  {W['strong'][i]:+.3f}  {W['mixed'][i]:+.4f}")
for k in ("semi", "gate"):
    print(f"Largest |W| on rate grid, {k}-trap: {abs(W[k][peak[k]]):.4f} V "
          f"at {rates[peak[k]]:.2f} V/s")
print(f"Slow law at {rates[0]:.2f} V/s, semi-trap: {slow_semi*1e3:+.4f} mV; "
      f"sweep: {W['semi'][0]*1e3:+.4f} mV")
print(f"Slow law at {rates[0]:.2f} V/s, gate-trap: {slow_gate*1e3:+.5f} mV; "
      f"sweep: {W['gate'][0]*1e3:+.5f} mV")
print(f"Fast law at {rates[-1]:.0f} V/s, semi-trap: {fast_semi*1e3:+.4f} mV; "
      f"sweep: {W['semi'][-1]*1e3:+.4f} mV")
print(f"Fast law at {rates[-1]:.0f} V/s, gate-trap: {fast_gate*1e3:+.5f} mV; "
      f"sweep: {W['gate'][-1]*1e3:+.5f} mV")
print(f"Weak-P plateau 2 Ps t/eps: {plateau:.4f} V")
print(f"Weak-P flat-band field Ps/eps: {p_weak/eps*1e-8:.3f} MV/cm")
print(f"Strong-P ceiling 2 Ps t/eps: {2*p_strong*t/eps:.3f} V")
print(f"Strong-P largest accumulation potential psi_m (Boltzmann): {psi_m:.3f} V")
for i in (0, len(rates) - 1):
    print(f"Strong-P up-sweep V_fb at {rates[i]:.2f} V/s: {v_up_strong[i]:.3f} V; "
          f"bounds: {lower[i]:.3f} to {upper[i]:.3f} V")
print(f"Strong-P change of W on halving the voltage step: {step_error*1e3:.2f} mV")
print(f"Strong-P mean growth of W: {(W['strong'][-1]-W['strong'][0])/5:.3f} V/decade")
print(f"Strong-P range of dlnW/dln(rate): {exponent.min():.3f} to {exponent.max():.3f}")
i = int(np.argmin(W["mixed"]))
print(f"Mixed film, most negative W: {W['mixed'][i]:+.4f} V at {rates[i]:.2f} V/s")
for name in sense:
    print(f"Loop at 1 V/s, {name}: p-type {sense[name][0]}, n-type {sense[name][1]}")
print(f"Dilute trap density: {d_dilute*1e-4:.1e} cm^-2 eV^-1, tau from 1e-5 to 1e5 s")
for r, w in zip(spread_rates, spread):
    print(f"Spread time constants, interpolated W at {r:.1f} V/s: {w*1e3:+.4f} mV")
print(f"Single tau, max/min of |W| among five rates, 0.1 to 10 V/s: {single_ratio:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature: 300 K; acceptor density: 1.0e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Relative permittivity, semiconductor: 12
Relative permittivity, film: 25
Film thickness: 10.0 nm; sweep limits: +/-3.0 V
Trap distance from its reservoir: 2.0 nm
Trap density: 1.0e+13 cm^-2 eV^-1; time constant: 1.0 s
Ps weak, strong, mixed: 0.50, 5.00, 0.20 uC/cm^2
Switching law: tau_0 = 1.0 ns, E_a = 15.0 MV/cm
Film capacitance: 2.214 uF/cm^2
Flat-band semiconductor capacitance: 0.811 uF/cm^2
Poisson shift, sheet of -0.50 uC/cm^2 at 8.0 nm: +0.1807 V
Poisson shift, P = +0.50 uC/cm^2: -0.2259 V
Window W in V against ramp rate:
rate (V/s)  semi-trap  gate-trap  weak-P  strong-P  mixed
     0.01  -0.00621  +0.000120  +0.4518  +1.097  +0.1954
     0.10  -0.06124  +0.001384  +0.4518  +1.199  +0.1404
     1.00  -0.48156  +0.023288  +0.4518  +1.325  -0.2818
    10.00  -0.24012  +0.016051  +0.4518  +1.482  -0.0588
   100.00  -0.02499  +0.001685  +0.4518  +1.683  +0.1557
  1000.00  -0.00250  +0.000169  +0.4518  +1.946  +0.1782
Largest |W| on rate grid, semi-trap: 0.5608 V at 3.16 V/s
Largest |W| on rate grid, gate-trap: 0.0351 V at 3.16 V/s
Slow law at 0.01 V/s, semi-trap: -6.2522 mV; sweep: -6.2055 mV
Slow law at 0.01 V/s, gate-trap: +0.11934 mV; sweep: +0.11952 mV
Fast law at 1000 V/s, semi-trap: -2.4997 mV; sweep: -2.4997 mV
Fast law at 1000 V/s, gate-trap: +0.16860 mV; sweep: +0.16860 mV
Weak-P plateau 2 Ps t/eps: 0.4518 V
Weak-P flat-band field Ps/eps: 0.226 MV/cm
Strong-P ceiling 2 Ps t/eps: 4.518 V
Strong-P largest accumulation potential psi_m (Boltzmann): 0.265 V
Strong-P up-sweep V_fb at 0.01 V/s: 0.565 V; bounds: 0.405 to 0.665 V
Strong-P up-sweep V_fb at 1000.00 V/s: 1.051 V; bounds: 0.943 to 1.188 V
Strong-P change of W on halving the voltage step: 0.07 mV
Strong-P mean growth of W: 0.170 V/decade
Strong-P range of dlnW/dln(rate): 0.038 to 0.065
Mixed film, most negative W: -0.3741 V at 3.16 V/s
Loop at 1 V/s, semi: p-type counter-clockwise, n-type clockwise
Loop at 1 V/s, gate: p-type clockwise, n-type counter-clockwise
Loop at 1 V/s, weak: p-type clockwise, n-type counter-clockwise
Dilute trap density: 1.0e+11 cm^-2 eV^-1, tau from 1e-5 to 1e5 s
Spread time constants, interpolated W at 0.1 V/s: -0.8984 mV
Spread time constants, interpolated W at 1.0 V/s: -0.8985 mV
Spread time constants, interpolated W at 10.0 V/s: -0.8985 mV
Single tau, max/min of |W| among five rates, 0.1 to 10 V/s: 6.80
ALL CHECKS PASSED
```
